**Spherical components and the change of m in a circular field**

The program tests that a field amplitude E = E0 e_+1 has covariant components E_+1 = 0 and E_−1 = −E0, so that d·E = E0 d_+1. Here e_q are the spherical basis vectors, E_q = e_q·E is formed without conjugation, E^q = e_q*·E are the expansion coefficients, and d = −r is the electron dipole in atomic units. Assertions cover the basis products, both expansions and the scalar product on random complex vectors, the opposite phases under rotation about z, and the commutator [L_z, r_q] = q r_q. Angular quadrature over states with l = 0, 1, 2 finds that the e_+1 part changes m by +1 and its conjugate by −1. A four-state hydrogen model is then propagated in the real field without the rotating-wave approximation. Starting from 1s, the field along e_+1 fills 2p with m = +1, whereas the field described by the mistaken components fills m = −1. Starting from 2p with m = +1, the e_+1 field drives emission to 1s, while a start in m = −1 is left almost unchanged.

## Numerical verification

```python
"""Result under test: a field amplitude E = E0 e_{+1} has covariant spherical
components E_{+1} = 0, E_{-1} = -E0, and d.E = E0 d_{+1}, which raises m by one.

e_q   spherical basis vectors: e_{+1} = -(x+iy)/sqrt2, e_0 = z, e_{-1} = (x-iy)/sqrt2
A_q   covariant component e_q.A (no conjugation)
A^q   contravariant component conj(e_q).A
d = -r is the electron dipole; the interaction is -d.E = r.E (atomic units).
The real field is Re[E0 e exp(-i w t)]; its exp(-i w t) part drives absorption.
The dynamics uses hydrogen 1s and 2p (m = -1, 0, +1) only.
"""
from math import factorial, pi, sqrt
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.special import lpmv

QS = (-1, 0, 1)
e = {1: -np.array([1, 1j, 0]) / sqrt(2),
     0: np.array([0, 0, 1], dtype=complex),
     -1: np.array([1, -1j, 0]) / sqrt(2)}


def covariant(A):
    return {q: e[q] @ A for q in QS}


def contravariant(A):
    return {q: e[q].conj() @ A for q in QS}


def contract(Aq, Bq):
    """Scalar product from two sets of covariant components."""
    return sum((-1) ** abs(q) * Aq[q] * Bq[-q] for q in QS)


def vector_from_covariant(Aq):
    return sum((-1) ** abs(q) * Aq[q] * e[-q] for q in QS)


def show(z):
    z = complex(np.round(z, 6)) + 0.0
    return f"{z.real + 0.0:+.4f}{z.imag + 0.0:+.4f}i"


# --- Algebra of basis vectors and components, on general complex vectors ---
for q in QS:
    assert np.allclose(e[q].conj(), (-1) ** abs(q) * e[-q])
    for p in QS:
        assert np.isclose(e[q].conj() @ e[p], float(p == q))
        assert np.isclose(e[q] @ e[p], (-1) ** abs(q) * (p == -q))
rng = np.random.default_rng(4)
for _ in range(20):
    a, b = rng.normal(size=(2, 3)) + 1j * rng.normal(size=(2, 3))
    ac, bc, au, bu = covariant(a), covariant(b), contravariant(a), contravariant(b)
    assert np.isclose(contract(ac, bc), np.sum(a * b))
    assert np.isclose(sum(ac[q] * bu[q] for q in QS), np.sum(a * b))
    assert np.allclose(vector_from_covariant(ac), a)
    assert np.allclose(sum(au[q] * e[q] for q in QS), a)
    assert all(np.isclose(au[q], (-1) ** abs(q) * ac[-q]) for q in QS)

# --- The two kinds of component turn with opposite phases about z ---
phi = 0.7
Rz = np.array([[np.cos(phi), -np.sin(phi), 0],
               [np.sin(phi), np.cos(phi), 0], [0, 0, 1]])
for q in QS:
    assert np.allclose(Rz @ e[q], np.exp(-1j * q * phi) * e[q])
    assert np.isclose(covariant(Rz @ a)[q], np.exp(1j * q * phi) * ac[q])
    assert np.isclose(contravariant(Rz @ a)[q], np.exp(-1j * q * phi) * au[q])

# --- Commutator [L_z, r_q] = q r_q acting on an arbitrary function ---
x, y, z = sp.symbols("x y z", real=True)
f = sp.Function("f")(x, y, z)


def Lz(g):
    return -sp.I * (x * sp.diff(g, y) - y * sp.diff(g, x))


r_sym = {1: -(x + sp.I * y) / sp.sqrt(2), 0: z, -1: (x - sp.I * y) / sp.sqrt(2)}
for q in QS:
    assert sp.expand(Lz(r_sym[q] * f) - r_sym[q] * Lz(f) - q * r_sym[q] * f) == 0

# --- Angular matrices of the Cartesian unit vector by quadrature, l = 0, 1, 2 ---
lm = [(l, m) for l in range(3) for m in range(-l, l + 1)]
u, wu = np.polynomial.legendre.leggauss(10)
ph = 2 * pi * np.arange(16) / 16
U, PH = np.meshgrid(u, ph, indexing="ij")
W = np.outer(wu, np.full(16, 2 * pi / 16))


def Y(l, m):
    k = abs(m)
    norm = sqrt((2 * l + 1) / (4 * pi) * factorial(l - k) / factorial(l + k))
    val = norm * lpmv(k, l, U) * np.exp(1j * k * PH)
    return val if m >= 0 else (-1) ** k * val.conj()


Ys = np.array([Y(l, m) for l, m in lm])
S = np.sqrt(1 - U ** 2)
n_cart = np.array([np.einsum("aij,ij,bij->ab", Ys.conj(), W * g, Ys)
                   for g in (S * np.cos(PH), S * np.sin(PH), U)])
assert np.allclose(np.einsum("aij,ij,bij->ab", Ys.conj(), W, Ys), np.eye(9))

along_plus = np.tensordot(e[1], n_cart, axes=1)
pairs = np.argwhere(abs(along_plus) > 1e-10)
changes = sorted({lm[i][1] - lm[j][1] for i, j in pairs})
assert changes == [1] and len(pairs) > 0
conj_part = np.tensordot(e[1].conj(), n_cart, axes=1)
conj_pairs = np.argwhere(abs(conj_part) > 1e-10)
conj_changes = sorted({lm[i][1] - lm[j][1] for i, j in conj_pairs})
assert conj_changes == [-1]

# --- Hydrogen 1s-2p dipole matrix elements ---
R10 = lambda r: 2 * np.exp(-r)
R21 = lambda r: r * np.exp(-r / 2) / (2 * sqrt(6))
radial = quad(lambda r: r ** 3 * R10(r) * R21(r), 0, 80, epsabs=1e-12, limit=200)[0]
r_cart = radial * n_cart[:, :4, :4]      # order: 1s, 2p m=-1, m=0, m=+1
r_q = {q: np.tensordot(e[q], r_cart, axes=1) for q in QS}
element = r_q[1][3, 0]
assert np.isclose(element, 128 * sqrt(2) / 243, atol=1e-9)
assert np.allclose(r_q[1].conj().T, -r_q[-1])

# --- Correct and mistaken components for a unit field along e_{+1} ---
unit_cov, unit_contra = covariant(e[1]), contravariant(e[1])
mistaken = {1: 1.0, 0: 0.0, -1: 0.0}
correct_op = contract(r_q, unit_cov)
mistaken_op = contract(r_q, mistaken)
assert np.allclose(correct_op, np.tensordot(e[1], r_cart, axes=1))
mistaken_vector = vector_from_covariant(mistaken)
assert np.allclose(mistaken_vector, -e[-1])
assert abs(mistaken_op[3, 0]) < 1e-10 and abs(mistaken_op[1, 0]) > 0.5

# --- Dynamics with the real Cartesian field, no rotating-wave approximation ---
E0 = 0.002
energy = np.array([-0.5, -0.125, -0.125, -0.125])
omega = energy[1] - energy[0]
V = 0.5 * E0 * abs(element)
T = pi / (2 * V)
times = np.linspace(0, T, 4001)


def real_field(pol, t):
    return (E0 * pol * np.exp(-1j * omega * t)).real


def populations(pol, start):
    def rhs(t, c):
        F = real_field(pol, t)
        H = F[0] * r_cart[0] + F[1] * r_cart[1] + F[2] * r_cart[2]
        phase = np.exp(1j * energy * t)
        return -1j * phase * (H @ (phase.conj() * c))
    c0 = np.zeros(4, dtype=complex)
    c0[start] = 1
    sol = solve_ivp(rhs, (0, T), c0, method="DOP853", t_eval=times,
                    rtol=1e-9, atol=1e-11)
    assert sol.success
    P = abs(sol.y) ** 2
    assert np.allclose(P.sum(axis=0), 1, atol=1e-5)
    return P


for t in (0.0, 1.3, 5.0):
    expected = -E0 / sqrt(2) * np.array([np.cos(omega * t), np.sin(omega * t), 0])
    assert np.allclose(real_field(e[1], t), expected)
    H_cart = np.tensordot(real_field(e[1], t), r_cart, axes=1)
    H_sph = E0 / 2 * (r_q[1] * np.exp(-1j * omega * t) - r_q[-1] * np.exp(1j * omega * t))
    assert np.allclose(H_cart, H_sph, atol=1e-12)

P_abs = populations(e[1], 0)
P_mis = populations(mistaken_vector, 0)
P_emi = populations(e[1], 3)
P_idle = populations(e[1], 1)
rwa_error = np.max(abs(P_abs[3] - np.sin(V * times) ** 2))
off_peak = P_abs[1].max()
off_estimate = (2 * V / (2 * omega)) ** 2
assert rwa_error < 1e-4
assert abs(off_peak / off_estimate - 1) < 0.05
assert P_abs[3, -1] > 0.999 and P_mis[1, -1] > 0.999
assert P_emi[0, -1] > 0.999 and P_idle[1].min() > 0.999

# --- Numbers for the text ---
A, B = np.array([1.0, 2.0, 3.0]), np.array([2.0, -1.0, 1.0])
Ac, Bc = covariant(A), covariant(B)
wrong_sum = sum(Ac[q] * Bc[q] for q in QS)
assert abs(wrong_sum - A @ B) > 1
print("Vectors A, B (dimensionless):", A, B)
for q in (1, 0, -1):
    print(f"q={q:+d}: A_q = {show(Ac[q])}, A^q = {show(contravariant(A)[q])}, B_q = {show(Bc[q])}")
print(f"A.B Cartesian = {A @ B:.4f}; sum (-1)^q A_q B_-q = {show(contract(Ac, Bc))}")
print(f"Wrong sum of A_q B_q = {show(wrong_sum)}")
print("Unit field along e_+1:")
for q in (1, 0, -1):
    print(f"q={q:+d}: covariant E_q = {show(unit_cov[q])}, contravariant E^q = {show(unit_contra[q])}")
print("Vector described by mistaken E_+1=1 (x,y,z):", ", ".join(show(v) for v in mistaken_vector))
print(f"Angular states l=0..2: {len(lm)}; nonzero elements of n.e_+1: {len(pairs)}")
print(f"m changes found: n.e_+1 {changes}, n.conj(e_+1) {conj_changes}")
print(f"Radial integral 1s-2p = {radial:.6f} bohr")
for i, m in ((1, -1), (2, 0), (3, 1)):
    print(f"<2p,m={m:+d}|r.e|1s>: correct {show(correct_op[i, 0])}, mistaken {show(mistaken_op[i, 0])} bohr")
au_t = physical_constants["atomic unit of time"][0]
au_E = physical_constants["atomic unit of electric field"][0]
print(f"Amplitude E0 = {E0:.4f} a.u.; constant field strength E0/sqrt2 = {E0 / sqrt(2):.6f} a.u.")
print(f"Constant field strength = {E0 / sqrt(2) * au_E:.4e} V/m")
print(f"Frequency omega = {omega:.4f} hartree (hbar=1)")
print(f"Coupling V = {V:.6e} hartree")
print(f"Full transfer time pi/(2V) = {T:.2f} a.u. = {T * au_t * 1e15:.3f} fs")
print(f"Field cycles in this time = {omega * T / (2 * pi):.1f}")
print("Final populations (1s; 2p m=-1, 0, +1):")
for label, P in (("1s start, e_+1 field", P_abs), ("1s start, mistaken field", P_mis),
                 ("2p m=+1 start, e_+1 field", P_emi), ("2p m=-1 start, e_+1 field", P_idle)):
    print(f"  {label}: " + ", ".join(f"{abs(v):.6f}" for v in P[:, -1]))
print(f"Largest deviation of P_+1 from sin^2(Vt) = {rwa_error:.1e}")
print(f"Peak m=-1 population, 1s start: {off_peak:.3e}; estimate {off_estimate:.3e}")
print(f"Lowest m=-1 population, m=-1 start: {P_idle[1].min():.6f}")
print("verified")
```

Output:

```
Vectors A, B (dimensionless): [1. 2. 3.] [ 2. -1.  1.]
q=+1: A_q = -0.7071-1.4142i, A^q = -0.7071+1.4142i, B_q = -1.4142+0.7071i
q=+0: A_q = +3.0000+0.0000i, A^q = +3.0000+0.0000i, B_q = +1.0000+0.0000i
q=-1: A_q = +0.7071-1.4142i, A^q = +0.7071+1.4142i, B_q = +1.4142+0.7071i
A.B Cartesian = 3.0000; sum (-1)^q A_q B_-q = +3.0000+0.0000i
Wrong sum of A_q B_q = +7.0000+0.0000i
Unit field along e_+1:
q=+1: covariant E_q = +0.0000+0.0000i, contravariant E^q = +1.0000+0.0000i
q=+0: covariant E_q = +0.0000+0.0000i, contravariant E^q = +0.0000+0.0000i
q=-1: covariant E_q = -1.0000+0.0000i, contravariant E^q = +0.0000+0.0000i
Vector described by mistaken E_+1=1 (x,y,z): -0.7071+0.0000i, +0.0000+0.7071i, +0.0000+0.0000i
Angular states l=0..2: 9; nonzero elements of n.e_+1: 8
m changes found: n.e_+1 [1], n.conj(e_+1) [-1]
Radial integral 1s-2p = 1.290266 bohr
<2p,m=-1|r.e|1s>: correct +0.0000+0.0000i, mistaken -0.7449+0.0000i bohr
<2p,m=+0|r.e|1s>: correct +0.0000+0.0000i, mistaken +0.0000+0.0000i bohr
<2p,m=+1|r.e|1s>: correct +0.7449+0.0000i, mistaken +0.0000+0.0000i bohr
Amplitude E0 = 0.0020 a.u.; constant field strength E0/sqrt2 = 0.001414 a.u.
Constant field strength = 7.2722e+08 V/m
Frequency omega = 0.3750 hartree (hbar=1)
Coupling V = 7.449355e-04 hartree
Full transfer time pi/(2V) = 2108.63 a.u. = 51.005 fs
Field cycles in this time = 125.8
Final populations (1s; 2p m=-1, 0, +1):
  1s start, e_+1 field: 0.000000, 0.000001, 0.000000, 0.999999
  1s start, mistaken field: 0.000000, 0.999999, 0.000000, 0.000001
  2p m=+1 start, e_+1 field: 0.999999, 0.000001, 0.000000, 0.000000
  2p m=-1 start, e_+1 field: 0.000001, 0.999998, 0.000000, 0.000001
Largest deviation of P_+1 from sin^2(Vt) = 1.4e-06
Peak m=-1 population, 1s start: 3.946e-06; estimate 3.946e-06
Lowest m=-1 population, m=-1 start: 0.999996
verified
```
